# Are MOS bands flat at zero gate voltage without oxide charge?

**Question**

I am trying to draw the band diagram of a metal–oxide–silicon capacitor. The gate is aluminium, the silicon is p-type, and the oxide contains no charge, either inside it or at its interface with the silicon. A wire joins the gate to the silicon bulk, so the gate voltage is zero.

My reasoning is this: no voltage is applied, so there is no potential difference between gate and bulk. With no potential difference and no oxide charge, nothing can produce a field. The bands should therefore be flat. Is that right? If it is not, where does the charge that makes the field come from, and why does the field not drive a current around the circuit?

**Answer**

The step that fails is "no voltage, so no potential difference". A voltmeter compares Fermi levels, whereas a field comes from a difference of electrostatic potential. The two differences are equal when both ends are made of the same material in the same state. Here one end is a metal and the other is doped silicon.

**What zero gate voltage fixes**

Let $q>0$ be the elementary charge, and let $V_G$ be the gate voltage relative to the silicon bulk. An electron's energy falls where the voltage is higher, so the Fermi levels obey

$$E_F^{\rm gate}-E_F^{\rm Si}=-qV_G .$$

Next, follow the local vacuum level $E_0(x)=-q\phi(x)$, where $\phi$ is the electrostatic potential. The work function is the distance from the Fermi level up to this level:

$$E_0^{\rm gate}=E_F^{\rm gate}+\Phi_M,\qquad E_0^{\rm bulk}=E_F^{\rm Si}+\Phi_S .$$

Here $\Phi_S$ belongs to neutral silicon far from the oxide. $\Phi_M$ is the effective work function of the gate against this oxide, so it includes any dipole at the contacts between the materials. Subtracting the two equations and dividing by $-q$ gives

$$\phi_{\rm gate}-\phi_{\rm bulk}=V_G-\phi_{ms},\qquad \phi_{ms}=\frac{\Phi_M-\Phi_S}{q}.$$

This potential difference is divided between the oxide drop $V_{ox}$ (gate minus silicon surface) and the surface bending $\psi_s$ (silicon surface minus bulk):

$$V_{ox}+\psi_s=V_G-\phi_{ms}. \tag{1}$$

Positive $\psi_s$ means that the electron bands bend down towards the oxide. At $V_G=0$ the right side is $-\phi_{ms}$, which vanishes only when the work functions are equal.

The wire does not remove this difference. Where two conductors touch in equilibrium, their Fermi levels align and their vacuum levels differ by the difference of work functions. Going from silicon through wires 1 and 2 to the gate, the steps add to

$$(\Phi_1-\Phi_S)+(\Phi_2-\Phi_1)+(\Phi_M-\Phi_2)=\Phi_M-\Phi_S .$$

The wire materials cancel, provided that everything is at one temperature.

**Why the silicon must take part of the drop**

Equation (1) fixes a sum, so we still have to show that the oxide cannot take all of it. Let $x$ run from the interface into the silicon, and let $\psi(x)$ be the potential relative to the bulk. Write $v_T=kT/q$. For p-type silicon with fully ionized acceptors of density $N_A$ and Boltzmann carriers, the charge density is

$$\rho=q\left[p_0(e^{-\psi/v_T}-1)-n_0(e^{\psi/v_T}-1)\right],$$

where $p_0$ and $n_0$ are the bulk carrier densities, and bulk neutrality $p_0-n_0=N_A$ has been used. Both terms are negative for $\psi>0$ and positive for $\psi<0$. Poisson's equation $\psi''=-\rho/\varepsilon_s$ then gives $\psi''$ the sign of $\psi$. A positive solution curves upwards and must fall steadily to zero in the bulk; a negative one does the reverse. The surface field $F_s=-\psi'(0)$ therefore has the sign of $\psi_s$, and it vanishes only if $\psi_s$ does.

Without charge in the oxide or at its interface, Gauss's law gives

$$\varepsilon_{ox}F_{ox}=\varepsilon_sF_s,\qquad V_{ox}=F_{ox}t_{ox}, \tag{2}$$

with $t_{ox}$ the oxide thickness. Thus $V_{ox}$ and $\psi_s$ have the same sign, and either both vanish or neither does. At $V_G=0$ both have the sign of $-\phi_{ms}$.

Flat silicon requires $\psi_s=V_{ox}=0$. Equation (1) then gives the flat-band voltage

$$V_{FB}=\phi_{ms},$$

whatever the thickness of the charge-free oxide.

**Where the charge comes from**

Suppose first that the gate is isolated and uncharged. The bands are then flat, as you drew them, but the Fermi levels are not aligned: the "voltage" between the two sides is $\phi_{ms}$. When a wire joins them, electrons flow from the side with the higher Fermi level to the other. For aluminium on p-type silicon they leave the gate. The gate becomes positive, the silicon becomes negative, and the flow stops when the Fermi levels agree. The separated charge makes the field.

This also answers your question about current. Electron and hole currents are driven by gradients of the Fermi level, not by the electrostatic field alone. In the silicon at equilibrium, drift in the field is balanced by diffusion, separately for electrons and holes. A short circuit can therefore contain a permanent field without a permanent current.

**How large the bending is**

Multiply Poisson's equation by $\psi'$. The left side becomes $\frac{d}{dx}\left(\frac12\psi'^2\right)$, and the right side can be integrated over $\psi$, from the bulk, where $\psi=\psi'=0$, to the surface:

$$\frac{F_s^2}{2}=-\frac1{\varepsilon_s}\int_0^{\psi_s}\rho\,d\psi .$$

Using $p_0\simeq N_A$ and $n_0\simeq n_i^2/N_A$, with $n_i$ the intrinsic density, we obtain

$$F_s^2=\frac{2qN_A}{\varepsilon_s}\left[\psi_s-v_T+v_Te^{-\psi_s/v_T}+\frac{n_i^2}{N_A^2}\left(v_Te^{\psi_s/v_T}-v_T-\psi_s\right)\right]. \tag{3}$$

In depletion, $\psi_s$ is several $v_T$, so the hole exponential is negligible, while electrons are still too few to matter. The bracket reduces to $\psi_s-v_T$. With $C_{ox}=\varepsilon_{ox}/t_{ox}$, equation (2) gives $V_{ox}=\varepsilon_sF_s/C_{ox}$, and hence

$$V_{ox}=\gamma\sqrt{\psi_s-v_T},\qquad \gamma=\frac{\sqrt{2q\varepsilon_sN_A}}{C_{ox}} .$$

Put $u=\sqrt{\psi_s-v_T}$ into equation (1) at $V_G=0$:

$$u^2+\gamma u=-\phi_{ms}-v_T,\qquad
u=-\frac{\gamma}{2}+\sqrt{\frac{\gamma^2}{4}-\phi_{ms}-v_T}. \tag{4}$$

The positive root is needed because $u$ is a square root.

**An aluminium-like gate on p-type silicon**

Take 10 nm of SiO₂, $N_A=10^{17}\ {\rm cm^{-3}}$ and $T=300$ K, so $v_T=0.02585$ V. Rough typical material values are $\Phi_M=4.10$ eV, silicon affinity $\chi=4.05$ eV, gap $E_g=1.12$ eV, and band densities $N_c=2.9\times10^{19}$ and $N_v=3.1\times10^{19}\ {\rm cm^{-3}}$. The relative permittivities are 3.9 for the oxide and 11.7 for silicon.

In the neutral bulk, $N_A=N_v e^{-(E_F-E_v)/kT}$. The Fermi level thus lies $kT\ln(N_v/N_A)$ above the valence edge $E_v$, which itself lies $\chi+E_g$ below the vacuum level:

$$\Phi_S=\chi+E_g-kT\ln\frac{N_v}{N_A}
=4.05+1.12-0.02585\ln 310=5.022\ {\rm eV}.$$

Therefore $\phi_{ms}=4.10-5.022=-0.922$ V. The oxide capacitance is $C_{ox}=0.345\ {\rm \mu F/cm^2}$, and $\gamma=0.528\ {\rm V^{1/2}}$. Equation (4) gives

$$u=-0.264+\sqrt{0.0696+0.922-0.026}=0.719\ {\rm V^{1/2}},$$

$$\psi_s=u^2+v_T=0.517+0.026=0.54\ {\rm V},\qquad V_{ox}=\gamma u=0.38\ {\rm V}.$$

The two drops add to 0.92 V although the gate voltage is zero. The oxide field is $0.38\ {\rm V}/10\ {\rm nm}=0.38$ MV/cm, and the silicon surface field is smaller by the factor $3.9/11.7$, which makes it 0.13 MV/cm.

The charge transferred through the wire is $C_{ox}V_{ox}/q=8.2\times10^{11}$ electrons per cm². In the silicon it appears as acceptors no longer neutralized by holes. Dividing by $N_A$ gives an equivalent depletion width of 82 nm. The surface electron density is $(n_i^2/N_A)e^{\psi_s/v_T}$; with $n_i=\sqrt{N_cN_v}\,e^{-E_g/2kT}=1.17\times10^{10}\ {\rm cm^{-3}}$ it is about $2\times10^{-5}N_A$. Neglecting the electron charge was therefore justified. For the drawing, note that the surface is already weakly inverted: electron and hole densities are equal at $\psi=v_T\ln(N_A/n_i)=0.41$ V, and at $\psi_s=0.54$ V the surface holds about $2\times10^{12}$ electrons but only about $10^{8}$ holes per cm³. Near the oxide the intrinsic level therefore lies below the Fermi level, although the charge is still almost entirely that of the acceptors.

To make these bands flat you must apply $V_G=-0.92$ V. With a 5 nm oxide the required voltage is the same, although the bending at zero voltage is different.

**Other gates, and the exception**

Keep the silicon and oxide fixed and change only the gate:

- For $\Phi_M=4.6$ eV, equation (4) gives $\psi_s=0.20$ V.
- For $\Phi_M=\Phi_S=5.02$ eV, $\psi_s=0$. This is the case in which your diagram is right.
- For $\Phi_M=5.2$ eV, $\phi_{ms}=+0.178$ V and the bands bend up. Equation (4) no longer applies, because holes accumulate. Solving equations (1)–(3) numerically gives $\psi_s=-0.043$ V. The remaining $-0.136$ V falls across the oxide.

The last bending is small for two reasons. First, the work-function difference is itself small: a difference of the same size but opposite sign would deplete the silicon and bend its bands by only 0.068 V. Second, accumulation makes the bending smaller still, 0.043 V, because the hole density grows exponentially with $-\psi_s$. At a bending of 0.043 V the silicon holds about 1.7 times as much charge in accumulation as in depletion, so less bending is needed.

Small work-function differences have their own limit. For $|\psi_s|\ll v_T$, expand the hole exponential in equation (3) to second order. The bracket becomes $\psi_s^2/(2v_T)$, so $V_{ox}=\gamma\psi_s/\sqrt{2v_T}$ and

$$\psi_s\simeq-\frac{\phi_{ms}}{1+\gamma/\sqrt{2v_T}} .$$

There is no threshold difference below which the bands stay flat. In this stack $\gamma/\sqrt{2v_T}=2.3$, so about 30% of a small difference appears in the silicon. A thicker oxide increases $\gamma$ and reduces that share, but leaves $V_{FB}$ unchanged.

The doping type matters through $\Phi_S$. For n-type silicon with $10^{17}$ donors per cm³, $\Phi_S=\chi+kT\ln(N_c/N_D)=4.20$ eV. The 4.10 eV gate now has $\phi_{ms}=-0.097$ V. A numerical solution of Poisson's equation gives $\psi_s=+0.026$ V. The bands again bend down, but in n-type silicon this means electron accumulation rather than depletion.

**What happens to the threshold if the difference is ignored**

Take threshold as the gate voltage at which the surface electron density equals $N_A$. From $(n_i^2/N_A)e^{\psi_s/v_T}=N_A$, this occurs at

$$\psi_s=2\phi_F,\qquad \phi_F=v_T\ln\frac{N_A}{n_i}.$$

At this point the leading electron term in equation (3) is $+v_T$, which cancels the $-v_T$. The other exponentially small terms can be dropped, leaving $2\phi_F$ in the bracket. Equation (1) then gives

$$V_T=\phi_{ms}+2\phi_F+\gamma\sqrt{2\phi_F}.$$

For the p-type example, $2\phi_F=0.825$ V and

$$V_T=-0.922+0.825+0.528\sqrt{0.825}=0.38\ {\rm V}.$$

Assuming flat bands at zero gate voltage would remove the first term and give 1.30 V. The error is the whole of $|\phi_{ms}|$. Both values are classical. At the surface field of 0.16 MV/cm, quantum confinement of the electrons raises the gate voltage needed for the same electron sheet charge by roughly 0.04 V (triangular-well estimate). This shifts both values alike and leaves their difference unchanged.

**Oxide charge is a separate cause**

Now place a charge $Q_f$ per unit area at the oxide–silicon interface. Gauss's law becomes $\varepsilon_sF_s-\varepsilon_{ox}F_{ox}=Q_f$. Flat silicon has $F_s=0$, so $V_{ox}=F_{ox}t_{ox}=-Q_f/C_{ox}$, and equation (1) gives

$$V_{FB}=\phi_{ms}-\frac{Q_f}{C_{ox}} .$$

Setting $Q_f=0$ removes the second term and leaves the first. Conversely, $Q_f=C_{ox}\phi_{ms}$ would flatten the bands at $V_G=0$. In the p-type example this requires $-2.0\times10^{12}$ elementary charges per cm². Flat bands at zero voltage therefore do not by themselves prove that the oxide is free of charge.

**How this compares with a real capacitor**

The example lies in the regime of an aluminium-gate capacitor on thermally grown oxide, but its inputs are rough. Raising the effective gate work function by 0.1 eV lowers $\psi_s$ by 72 mV. Real interfaces also break the assumption of zero charge: $+10^{11}$ elementary charges per cm² shift $V_{FB}$ by $-46$ mV and raise $\psi_s$ by 34 mV. For interface traps, assume a density $D_{it}=5\times10^{10}\ {\rm cm^{-2}\,eV^{-1}}$ and no net trap charge at flat band. Their effect, expressed as a gate voltage, is $q^2D_{it}\psi_s/C_{ox}$ (the energy range $q\psi_s$ times $D_{it}$ counts the charged traps), or about 13 mV. None of these changes removes a bending of half a volt.

Temperature matters more than the finer corrections. At 400 K, let $N_c$ and $N_v$ grow as $T^{3/2}$, let the gap shrink by a rough 0.27 meV/K, and hold the affinity fixed. The numerical Poisson solution then gives $\psi_s=0.48$ V. A fixed affinity puts the whole shrinkage of the gap into the valence edge; holding the valence edge fixed instead gives 0.50 V. At 300 K, acceptors 45 meV above the valence edge with degeneracy factor 4 would be 94% ionized in the bulk, which moves the Fermi level by $kT\ln(1/0.936)=1.7$ meV. Field penetration into the metal, with a free-electron screening length of 0.049 nm, takes about $3.9\times0.038\ {\rm V/nm}\times0.049\ {\rm nm}=7$ mV.

The oxide field is about 4% of a rough breakdown field of 10 MV/cm. Tunnelling through the oxide is also negligible. For a 3.2 eV barrier and a tunnelling mass $m$ of 0.4 electron masses, the factor $\exp(-2t_{ox}\sqrt{2mB}/\hbar)$, with $B$ the barrier height, is about $10^{-50}$. In this structure it is the wire, not the oxide, that lets the Fermi levels come together.
